# Free or tied current prefactor in tunnel-junction fits: verification in Python

```python
"""Result under test: for WKB tunnelling through a trapezoidal barrier with a
free current prefactor A, the current depends on thickness d and barrier mass m
only through s = d*sqrt(m). The Jacobian of ln|J| with respect to
(ln A, ln d, ln m, ln heights) then has one exactly zero singular value with
null vector (0, 1, -2, 0, 0, 0, 0)/sqrt(5).

Symbols: V bias (V); w energy minus transverse barrier energy (eV), zero at the
left Fermi level; phi1, phi2 barrier heights (eV) above the left and right Fermi
levels; d in nm; m in free-electron masses; J in A/cm^2; A in A/cm^2/eV^2.
Two polarization states share A, d, m and have their own heights."""
import numpy as np
from numpy.polynomial.legendre import leggauss
from numpy.polynomial.hermite_e import hermegauss
from scipy import constants as sc
from scipy.special import digamma, expit

KAPPA = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9      # 1/(nm sqrt(eV))
PREF = sc.e**3 * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * 1e-4  # A/cm^2/eV^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9        # e^2 in eV nm
TEMP = 300.0
KT = sc.k * TEMP / sc.e
NOISE = 1e-3                                             # relative scatter

d_true, m_true, fraction = 2.0, 0.30, 0.30
heights = np.array([1.3, 1.6, 1.9, 1.4])
s_true = d_true * np.sqrt(m_true)
truth = np.log(np.r_[PREF * m_true * fraction, d_true, m_true, heights])

positive = np.linspace(0.015, 0.3, 20)
one_sweep = np.r_[-positive[::-1], positive]
bias = np.tile(one_sweep, 2)
state = np.repeat([0, 1], one_sweep.size)
at1 = int(np.argmin(abs(one_sweep - 0.15)))              # 0.15 V, state 1
at2 = at1 + one_sweep.size                               # 0.15 V, state 2
LOWEST = positive[-1] + 0.5    # heights above this keep the whole window below the barrier


def scaled_nodes(count, low, high):
    x, g = leggauss(count)
    return low + (high - low) * (x + 1) / 2, (high - low) * g / 2


V = bias[:, None]
bottom, top = np.minimum(0, -V), np.maximum(0, -V)
deep, deep_g = scaled_nodes(40, bottom - 12.5, bottom - 0.5)
near, near_g = scaled_nodes(100, bottom - 0.5, top + 0.5)
w = np.hstack([deep, near])
supply = KT * (np.logaddexp(0, -w / KT) - np.logaddexp(0, -(w + V) / KT))
supply = supply * np.hstack([deep_g, near_g])


def edges(theta):
    phi = np.exp(theta[3:]).reshape(2, 2)[state]
    return phi[:, :1] - w, phi[:, 1:] - V - w


def current_definition(theta, fermi=None):
    """Action integrated numerically over position, d and m kept separate."""
    A, d, m = np.exp(theta[:3])
    left, right = edges(theta)
    action = 0
    for t, g in zip(*scaled_nodes(24, 0.0, 1.0)):
        action = action + 2 * KAPPA * d * g * np.sqrt(m * (left + (right - left) * t))
    trans = np.exp(-action)
    if fermi is not None:                                # velocity matching
        for y in (left, right):
            r = np.sqrt(y / (m * fermi))
            trans = trans * 4 * r / (1 + r**2)
    return A * (trans * supply).sum(1)


def complex_step_jacobian(theta, **options):
    columns = []
    for j in range(theta.size):
        shifted = theta.astype(complex)
        shifted[j] += 1e-20j
        c = current_definition(shifted, **options)
        columns.append(c.imag / c.real / 1e-20)
    return np.array(columns).T


def wkb_model(theta):
    """ln|J| and its Jacobian from the closed action and weighted means."""
    left, right = [np.maximum(y, 1e-6) for y in edges(theta)]
    p, q = np.sqrt(left), np.sqrt(right)
    scale = 2 * KAPPA * np.exp(theta[1] + theta[2] / 2)
    G = scale * (2 / 3) * (left + p * q + right) / (p + q)
    weight = np.exp(-G) * supply
    total = weight.sum(1)
    mean_G = (G * weight).sum(1) / total
    G1 = (scale * (p + 2 * q) / (3 * (p + q)**2) * weight).sum(1) / total
    G2 = (scale * (q + 2 * p) / (3 * (p + q)**2) * weight).sum(1) / total
    jac = np.zeros((bias.size, 7))
    jac[:, 0], jac[:, 1], jac[:, 2] = 1, -mean_G, -mean_G / 2
    phi = np.exp(theta[3:])
    for k in (0, 1):
        rows = state == k
        jac[rows, 3 + 2 * k] = -phi[2 * k] * G1[rows]
        jac[rows, 4 + 2 * k] = -phi[2 * k + 1] * G2[rows]
    return theta[0] + np.log(abs(total)), jac


def fit(log_data, start, max_steps=600):
    """Damped least squares in the span of the nonzero singular vectors.

    Each step is corrected for the bending of the model along it, in the
    well-determined directions, so that it can follow a curved valley."""
    theta, damping = start.copy(), None
    value, jac = wkb_model(theta)
    res = (log_data - value) / NOISE
    for _ in range(max_steps):
        u, sv, vt = np.linalg.svd(jac / NOISE, full_matrices=False)
        keep = sv > 1e-10 * sv[0]
        uk, sk, vk = u[:, keep], sv[keep], vt[keep]
        if np.linalg.norm(vk.T @ (uk.T @ res / sk)) < 1e-6:
            return theta, res @ res, True
        if damping is None:
            damping = 1e-3 * sk[0]**2

        def solve(vector, damp):
            return vk.T @ (uk.T @ vector * sk / (sk**2 + damp))

        step = solve(res, damping)
        step = step * min(1.0, 0.5 / np.linalg.norm(step))
        linear = jac @ step / NOISE
        with np.errstate(all="ignore"):
            for _ in range(3):
                moved = wkb_model(theta + step)[0]
                bend = (moved - value) / NOISE - linear
                step = step - solve(bend, damping + (1e-3 * sk[0])**2)
            trial = theta + step
            new_value, new_jac = wkb_model(trial)
            new_res = (log_data - new_value) / NOISE
            better = new_res @ new_res <= res @ res + 1e-7
            inside = np.exp(trial[3:]).min() > LOWEST
        if better and inside and np.all(np.isfinite(new_jac)):
            theta, value, res, jac = trial, new_value, new_res, new_jac
            damping *= 0.1
        else:
            damping *= 5
    return theta, res @ res, False


def error_bars(jac):
    _, sv, vt = np.linalg.svd(jac / NOISE, full_matrices=False)
    return np.sqrt(((vt / sv[:, None])**2).sum(0))


# Single-energy integral against the double integral over energy and momentum
E, gE = scaled_nodes(120, -0.65, 0.5)
k, gk = scaled_nodes(80, 0.0, KAPPA * np.sqrt(m_true * 12.5))
decay = 0
for t, g in zip(*scaled_nodes(24, 0.0, 1.0)):
    y = heights[0] + (heights[1] - 0.15 - heights[0]) * t - E[:, None]
    decay = decay + 2 * d_true * g * np.sqrt(KAPPA**2 * m_true * y + k**2)
window = expit(-E / KT) - expit(-(E + 0.15) / KT)
J_double = (sc.e**2 / (np.pi * sc.hbar) * 1e14
            * (gE * window) @ np.exp(-decay) @ (gk * k) / (2 * np.pi))
J_true = current_definition(truth)
assert abs(J_double * fraction / J_true[at1] - 1) < 1e-5

# Closed action and weighted-mean Jacobian against the definition
jac_def = complex_step_jacobian(truth)
log_closed, jac_closed = wkb_model(truth)
assert np.max(abs(log_closed - np.log(abs(J_true)))) < 1e-8
assert np.max(abs(jac_closed - jac_def)) < 1e-6

# Exact exchange of thickness and mass, and a wrong exchange that must fail
right_swap, wrong_swap = truth.copy(), truth.copy()
right_swap[1:3] += np.log([1.5, 1.5**-2])
wrong_swap[1:3] += np.log([1.5, 1.5**-1])
swap_change = np.max(abs(np.log(current_definition(right_swap) / J_true)))
wrong_change = np.max(abs(np.log(current_definition(wrong_swap) / J_true)))
assert swap_change < 1e-11 and wrong_change > 1

# Singular values and null vector
_, sing, vt = np.linalg.svd(jac_def / NOISE, full_matrices=False)
null = vt[-1] * np.sign(vt[-1][1])
assert sing[-1] / sing[0] < 1e-12 and sing[-2] / sing[0] > 1e-8
assert np.max(abs(null - np.array([0, 1, -2, 0, 0, 0, 0]) / np.sqrt(5))) < 1e-6

# Noisy fits from two starting points
rng = np.random.default_rng(7)
log_data = np.log(abs(J_true)) + NOISE * rng.normal(size=bias.size)
err = error_bars(jac_def[:, [0, 1, 3, 4, 5, 6]])
err_single = error_bars(jac_def[state == 0][:, [0, 1, 3, 4]])
fits = []
for d0, m0 in ((1.5, 0.5), (3.0, 0.1)):
    start = np.log([1e10, d0, m0, 1.4, 1.4, 1.7, 1.7])
    theta, chi2, done = fit(log_data, start)
    log_s = theta[1] + theta[2] / 2
    d_predicted = np.exp((4 * log_s + np.log(d0) - 2 * np.log(m0)) / 5)
    report = f"chi2 {chi2}, parameters {np.exp(theta)}, error bars {err}"
    assert done, "fit not converged: " + report
    assert abs(np.exp(theta[1]) / d_predicted - 1) < 1e-6, "thickness: " + report
    assert abs(log_s - np.log(s_true)) < 5 * err[1], "s: " + report
    assert 30 < chi2 < 140, "misfit: " + report
    fits.append((d0, m0, theta, chi2, np.exp(log_s), d_predicted))
assert abs(fits[0][4] / fits[1][4] - 1) < 1e-4
assert abs(fits[0][3] - fits[1][3]) < 1e-3
assert abs(fits[0][2][1] - fits[1][2][1]) > 0.1

# Linear error bar against repeated synthetic experiments
samples = []
for _ in range(60):
    noisy = np.log(abs(J_true)) + NOISE * rng.normal(size=bias.size)
    theta, chi2, done = fit(noisy, truth)
    assert done, f"repeat not converged: chi2 {chi2}, {np.exp(theta)}"
    samples.append(theta[1] + theta[2] / 2)
spread = np.std(samples, ddof=1)
assert 0.65 < spread / err[1] < 1.5, f"spread {spread}, error bar {err[1]}"

# Prefactor tied to the mass, active fraction wrongly taken as one
m_tied = np.exp(truth[0]) / PREF
d_tied = s_true / np.sqrt(m_tied)
tied = truth.copy()
tied[:3] = np.log([PREF * m_tied, d_tied, m_tied])
assert np.max(abs(np.log(current_definition(tied) / J_true))) < 1e-10
assert abs(m_tied / (fraction * m_true) - 1) < 1e-12
jac_tied = jac_def[:, 1:].copy()
jac_tied[:, 1] += 1
err_tied = error_bars(jac_tied)
assert abs(err_tied[1] / err[0] - 1) < 1e-4


# Image force between two ideal metal faces
def image_bracket(t):
    return digamma(t) + digamma(1 - t) + 2 * np.euler_gamma


def current_image(theta, eps):
    A, d, m = np.exp(theta[:3])
    left, right = edges(theta)
    c4 = COULOMB / (eps * d) / 4

    def turning(a, b):
        t = c4 / a
        for _ in range(14):
            t = c4 / (a + (b - a) * t + c4 * (image_bracket(t) + 1 / t))
        return t

    t1, t2 = turning(left, right), 1 - turning(right, left)
    action = 0
    for ang, g in zip(*scaled_nodes(40, -np.pi / 2, np.pi / 2)):
        t = (t1 + t2) / 2 + (t2 - t1) / 2 * np.sin(ang)
        y = left + (right - left) * t + c4 * image_bracket(t)
        action = action + g * np.cos(ang) * (t2 - t1) / 2 * np.sqrt(np.maximum(y, 0))
    return A * (np.exp(-2 * KAPPA * np.sqrt(m) * d * action) * supply).sum(1)


def slope(direction, eps, h=1e-4):
    up = current_image(truth + h * direction, eps)
    down = current_image(truth - h * direction, eps)
    return np.log(up / down) / (2 * h)


eps_optical = 5.0
x = 0.3 * d_true
n = np.arange(1, 20001)
potential = -1 / (2 * x) + np.sum(2 / (2 * n * d_true)
                                  - 1 / (2 * n * d_true - 2 * x)
                                  - 1 / (2 * n * d_true + 2 * x))
image_sum = COULOMB / eps_optical * potential / 2
image_formula = COULOMB / (4 * eps_optical * d_true) * image_bracket(0.3)
assert abs(image_sum / image_formula - 1) < 1e-6
image_centre = -COULOMB / (4 * eps_optical * d_true) * image_bracket(0.5)
assert np.max(abs(np.log(current_image(truth, 1e9) / J_true))) < 1e-5
exchange = np.array([0, 1.0, -2.0, 0, 0, 0, 0])
lift_image = np.max(abs(slope(exchange, eps_optical)))
lift_control = np.max(abs(slope(exchange, 1e9)))
assert lift_image > 1e-2 and lift_control < 1e-3 * lift_image
jac_image = np.array([slope(row, eps_optical) for row in np.eye(7)]).T
err_image = error_bars(jac_image)
J_image = current_image(truth, eps_optical)
biased, chi2_image, done_image = fit(np.log(abs(J_image)), truth)
s_biased = np.exp(biased[1] + biased[2] / 2)

# Velocity matching: wave equation solved slice by slice at zero bias, w = 0
fermi = 5.0
k_metal = KAPPA * np.sqrt(fermi)
psi, dpsi, slices = 1.0 + 0j, 1j * k_metal * m_true, 2000
for j in range(slices, 0, -1):
    y = heights[0] + (heights[1] - heights[0]) * (j - 0.5) / slices
    kap, h = KAPPA * np.sqrt(m_true * y), d_true / slices
    psi, dpsi = (psi * np.cosh(kap * h) - dpsi / kap * np.sinh(kap * h),
                 dpsi * np.cosh(kap * h) - kap * psi * np.sinh(kap * h))
T_wave = 1 / abs((psi + dpsi / (m_true * 1j * k_metal)) / 2)**2
a, b = heights[:2]
G_zero = (4 * KAPPA * s_true / 3) * (a + np.sqrt(a * b) + b) / (np.sqrt(a) + np.sqrt(b))
ratios = np.sqrt(heights[:2] / (m_true * fermi))
matching = np.prod(4 * ratios / (1 + ratios**2))
T_matched = matching * np.exp(-G_zero)
assert abs(T_wave / T_matched - 1) < 0.05
jac_match = complex_step_jacobian(truth, fermi=fermi)
sing_match = np.linalg.svd(jac_match / NOISE, compute_uv=False)
assert sing_match[-1] / sing_match[0] > 1e3 * sing[-1] / sing[0]
err_match = error_bars(jac_match)

# Electrode momentum cutoff and thickness roughness
cut = fermi / m_true
raised = truth.copy()
raised[3:] = np.log(heights + cut)
lost = np.exp(wkb_model(raised)[0][at1] - log_closed[at1])
rough = 0.1
z, gz = hermegauss(11)
average = 0
for zi, gi in zip(z, gz / np.sqrt(2 * np.pi)):
    varied = truth.copy()
    varied[1] = np.log(d_true + rough * zi)
    average += gi * np.exp(wkb_model(varied)[0][at1])
rough_gain = average / np.exp(log_closed[at1])

print(f"true d = {d_true:.2f} nm, m = {m_true:.2f} m0, s = {s_true:.4f} nm")
print("true heights phi1,phi2 | phi1,phi2 (eV):", heights)
print(f"T = {TEMP:.0f} K, kT = {KT:.5f} eV, active fraction = {fraction:.2f}")
print(f"2 x {one_sweep.size} biases, |V| from {positive[0]:.3f} to {positive[-1]:.3f} V")
print(f"relative scatter = {100*NOISE:.2f} %")
print(f"sqrt(2 m0)/hbar = {KAPPA:.4f} 1/(nm eV^0.5)")
print(f"e m0/(2 pi^2 hbar^3) = {PREF:.4e} A/cm^2/eV^2")
print(f"true prefactor A = {np.exp(truth[0]):.4e} A/cm^2/eV^2")
print(f"J at 0.15 V: state 1 {J_true[at1]:.3f}, state 2 {J_true[at2]:.3f} A/cm^2")
print(f"current ratio of states at 0.15 V = {J_true[at1]/J_true[at2]:.3f}")
print(f"mean action <G> at 0.15 V: {-jac_def[at1,1]:.3f}, {-jac_def[at2,1]:.3f}")
print(f"d x1.5, m /2.25: largest change of ln J = {swap_change:.1e}")
print(f"d x1.5, m /1.5: largest change of ln J = {wrong_change:.3f}")
print("singular values 1-4:", " ".join(f"{v:.3e}" for v in sing[:4]))
print("singular values 5-7:", " ".join(f"{v:.3e}" for v in sing[4:]))
print("null vector:", " ".join(f"{v:.5f}" for v in np.round(null, 9) + 0.0))
for d0, m0, theta, chi2, s_fit, d_pred in fits:
    print(f"start d = {d0:.2f} nm, m = {m0:.2f} m0:")
    print(f"  fit d = {np.exp(theta[1]):.4f} nm, m = {np.exp(theta[2]):.4f} m0")
    print(f"  s = {s_fit:.4f} nm, chi2 = {chi2:.3f}, predicted d = {d_pred:.4f} nm")
    print("  heights (eV):", " ".join(f"{v:.3f}" for v in np.exp(theta[3:])))
    print(f"  A = {np.exp(theta[0]):.3e} A/cm^2/eV^2")
print(f"m from fitted s with d = 2 nm known: {(fits[0][4]/d_true)**2:.4f} m0")
print(f"error bar of ln s: two states {err[1]:.4f}, state 1 alone {err_single[1]:.4f}")
print(f"spread of ln s in {len(samples)} repeated fits = {spread:.4f}")
print(f"error bar of ln A = {err[0]:.3f}")
print("error bars of ln heights:", " ".join(f"{v:.4f}" for v in err[2:]))
print(f"tied prefactor, fraction taken as 1: m = {m_tied:.4f} m0, d = {d_tied:.4f} nm")
print(f"tied prefactor error bars: ln d {err_tied[0]:.3f}, ln m {err_tied[1]:.3f}")
print(f"image force (eps = {eps_optical:.1f}): lowering at centre {image_centre:.4f} eV")
print(f"  current factor at 0.15 V, state 1: {J_image[at1]/J_true[at1]:.3f}")
print(f"  error bar of ln d if image force is modelled: {err_image[1]:.3f}")
print(f"  trapezoid fit to image-force data: s = {s_biased:.4f} nm, converged {done_image}")
print("  its heights (eV):", " ".join(f"{v:.3f}" for v in np.exp(biased[3:])),
      f"(lower limit {LOWEST:.1f})")
print(f"  its rms misfit = {100*NOISE*np.sqrt(chi2_image/bias.size):.4f} %")
print(f"velocity matching (metal Fermi energy {fermi:.1f} eV): factor {matching:.3f}")
print(f"  wave-equation T / matched WKB T = {T_wave/T_matched:.4f}")
print(f"  error bar of ln d if matching is modelled: {err_match[1]:.3f}")
print(f"momentum cutoff at {cut:.2f} eV: lost current fraction {lost:.1e}")
print(f"thickness roughness {rough:.1f} nm rms: current factor {rough_gain:.3f}")
print(f"largest applied bias over thickness (built-in slope not included) = {positive[-1]/d_true*10:.2f} MV/cm")
print("tests ok")
```

It prints:

```
true d = 2.00 nm, m = 0.30 m0, s = 1.0954 nm
true heights phi1,phi2 | phi1,phi2 (eV): [1.3 1.6 1.9 1.4]
T = 300 K, kT = 0.02585 eV, active fraction = 0.30
2 x 40 biases, |V| from 0.015 to 0.300 V
relative scatter = 0.10 %
sqrt(2 m0)/hbar = 5.1232 1/(nm eV^0.5)
e m0/(2 pi^2 hbar^3) = 1.6183e+10 A/cm^2/eV^2
true prefactor A = 1.4565e+09 A/cm^2/eV^2
J at 0.15 V: state 1 70.904, state 2 30.974 A/cm^2
current ratio of states at 0.15 V = 2.289
mean action <G> at 0.15 V: 14.497, 15.383
d x1.5, m /2.25: largest change of ln J = 6.7e-15
d x1.5, m /1.5: largest change of ln J = 3.442
singular values 1-4: 1.525e+05 2.947e+04 2.639e+02 2.475e+02
singular values 5-7: 1.994e+02 1.031e+00 8.478e-12
null vector: 0.00000 0.44721 -0.89443 0.00000 0.00000 0.00000 0.00000
start d = 1.50 nm, m = 0.50 m0:
  fit d = 1.5092 nm, m = 0.5015 m0
  s = 1.0688 nm, chi2 = 56.572, predicted d = 1.5092 nm
  heights (eV): 1.225 1.512 1.808 1.330
  A = 7.215e+08 A/cm^2/eV^2
start d = 3.00 nm, m = 0.10 m0:
  fit d = 3.3003 nm, m = 0.1049 m0
  s = 1.0688 nm, chi2 = 56.572, predicted d = 3.3003 nm
  heights (eV): 1.225 1.512 1.808 1.330
  A = 7.215e+08 A/cm^2/eV^2
m from fitted s with d = 2 nm known: 0.2856 m0
error bar of ln s: two states 0.0345, state 1 alone 0.6419
spread of ln s in 60 repeated fits = 0.0351
error bar of ln A = 0.960
error bars of ln heights: 0.0736 0.0720 0.0618 0.0656
tied prefactor, fraction taken as 1: m = 0.0900 m0, d = 3.6515 nm
tied prefactor error bars: ln d 0.446, ln m 0.960
image force (eps = 5.0): lowering at centre 0.0998 eV
  current factor at 0.15 V, state 1: 5.880
  error bar of ln d if image force is modelled: 3.962
  trapezoid fit to image-force data: s = 1.1276 nm, converged True
  its heights (eV): 1.152 1.454 1.759 1.247 (lower limit 0.8)
  its rms misfit = 0.0019 %
velocity matching (metal Fermi energy 5.0 eV): factor 3.988
  wave-equation T / matched WKB T = 1.0004
  error bar of ln d if matching is modelled: 1.200
momentum cutoff at 16.67 eV: lost current fraction 4.3e-15
thickness roughness 0.1 nm rms: current factor 1.304
largest applied bias over thickness (built-in slope not included) = 1.50 MV/cm
tests ok
```
